# Effective-Mass Equation for a Shallow Donor and Its Neglected Terms: a numerical check

```python
# Result under test: a donor electron in a crystal obeys the envelope equation
#   [-(hbar^2/2m*) Laplacian - e^2/(4 pi eps0 eps r)] F = E F,
# with binding Ry* = Ry (m*/m0)/eps^2 and radius a* = a0 eps m0/m*.
# Corrections tested: quartic band term, overlap (contact) term, umklapp terms,
# Brillouin-zone cut and a central-cell well.
# Symbols: mass = m*/m0, eps = static dielectric constant, gap = band gap,
# F = envelope, u = periodic part of a Bloch function, G = reciprocal vector.
# The 1D crystal uses hbar = m0 = lattice constant = 1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal, toeplitz
from scipy.optimize import brentq


def close(value, reference, rel):
    return abs(value - reference) <= rel * abs(reference)


# ---------- 1D crystal: bands, mass, overlap coefficient ----------
G1 = 2 * np.pi
V1, V2 = 2.0, 3.0                      # Fourier coefficients of the lattice potential
orders = np.arange(-3, 4)
lattice = toeplitz([0, V1, V2, 0, 0, 0, 0])
COND = 2                               # third band, minimum at k = 0


def bloch(k):
    return np.linalg.eigh(np.diag((k + G1 * orders) ** 2 / 2) + lattice)


levels, vectors = bloch(0.0)
u0 = vectors[:, COND]
gap1 = levels[COND] - levels[COND - 1]
others = [n for n in range(7) if n != COND]
p = np.array([vectors[:, n] @ (G1 * orders * u0) for n in others])
dE = np.array([levels[COND] - levels[n] for n in others])
inv_mass = 1 + 2 * np.sum(p ** 2 / dE)
metric = np.sum(p ** 2 / dE ** 2)

ks = 0.03 * np.array([1, 2, 3])
rise = np.array([bloch(k)[0][COND] - levels[COND] for k in ks])
quad_c, quart_c, _ = np.linalg.solve(np.column_stack([ks**2, ks**4, ks**6]), rise)
assert close(2 * quad_c, inv_mass, 1e-4)
ua, ub = bloch(-0.01)[1][:, COND], bloch(0.02)[1][:, COND]
assert close(2 * (1 - abs(ua @ ub)) / 0.03 ** 2, metric, 0.02)

# ---------- Bloch matrix element of an impurity: quadrature against G sum ----------


def matrix_element(width, k, kp):
    c, cp = bloch(k)[1][:, COND], bloch(kp)[1][:, COND]
    x = np.linspace(-12 * width, 12 * width, 8001)
    ux = np.exp(1j * G1 * np.outer(x, orders)) @ c
    upx = np.exp(1j * G1 * np.outer(x, orders)) @ cp
    pot = -np.exp(-x ** 2 / (2 * width ** 2))
    direct = np.sum(ux.conj() * upx * pot * np.exp(1j * (kp - k) * x)) * (x[1] - x[0])
    cG = np.correlate(cp, c, 'full')
    q = k - kp - G1 * np.arange(-6, 7)
    terms = -cG * width * np.sqrt(2 * np.pi) * np.exp(-(q * width) ** 2 / 2)
    assert abs(direct - terms.sum()) < 1e-8 * abs(direct)
    return abs(1 - terms[6] / terms.sum())


umklapp_narrow = matrix_element(0.1, 0.2, -0.1)
umklapp_wide = matrix_element(1.0, 0.2, -0.1)
assert umklapp_narrow > 0.05 and umklapp_wide < 1e-6

# ---------- full 1D crystal with impurity against the envelope equation ----------


def crystal_donor(b):
    """Soft Coulomb -1/(m* b sqrt(x^2+2b^2)) in a ring of 16 b cells."""
    N = 16 * b
    ng = 32 * N
    x = np.arange(ng) * N / ng
    x = np.where(x > N / 2, x - N, x)
    U = -inv_mass / (b * np.sqrt(x ** 2 + 2 * b ** 2))
    coef = np.fft.fft(U).real / ng
    full_coef = coef[:7 * N].copy()
    full_coef[N] += V1
    full_coef[2 * N] += V2
    q = 2 * np.pi / N * (np.arange(7 * N) - 3.5 * N)
    H = toeplitz(full_coef) + np.diag(q ** 2 / 2)
    val, vec = eigh(H, subset_by_index=[2 * N, 2 * N])
    e_full = val[0] - levels[COND]
    k = 2 * np.pi / N * (np.arange(N) - N // 2)
    Umat = toeplitz(coef[:N])
    ev, env = eigh(Umat + np.diag(inv_mass * k ** 2 / 2), subset_by_index=[0, 0])
    F = env[:, 0]
    quartic = quart_c * np.sum(k ** 4 * F ** 2)
    contact = -0.5 * metric * (F @ ((k[:, None] - k[None, :]) ** 2 * Umat) @ F)
    likeness = (vec[:, 0] @ np.outer(u0, F).ravel()) ** 2
    return e_full, ev[0], quartic, contact, likeness


runs = {b: crystal_donor(b) for b in (6, 12)}
misfit = {}
for b, (ef, ee, qt, ct, like) in runs.items():
    misfit[b] = abs(ef - ee - qt - ct) / min(abs(qt), abs(ct))
assert misfit[12] < 0.05 and misfit[12] < misfit[6]
assert runs[12][4] > 0.995

# ---------- GaAs donor: formula against a radial grid in physical units ----------
mass, eps, gap_eV, a_lat = 0.067, 12.5, 1.5, 0.565
meV = 1e-3 * sc.e
ry_H = sc.value('Rydberg constant times hc in eV') * 1e3
a0 = sc.value('Bohr radius') * 1e9
ry = ry_H * mass / eps ** 2
a = a0 * eps / mass
kin = sc.hbar ** 2 / (2 * mass * sc.m_e) / meV * 1e18           # meV nm^2
coul = sc.e ** 2 / (4 * np.pi * sc.epsilon_0 * eps) / meV * 1e9  # meV nm
h = 0.05
r = h * np.arange(1, 4001)
val, vec = eigh_tridiagonal(2 * kin / h ** 2 - coul / r,
                            np.full(r.size - 1, -kin / h ** 2),
                            select='i', select_range=(0, 0))
dens = vec[:, 0] ** 2
e_grid, r_peak, r_mean = val[0], r[np.argmax(dens)], dens @ r
assert close(-e_grid, ry, 1e-4)
assert abs(r_peak - a) <= 2 * h and close(r_mean, 1.5 * a, 1e-3)

# ---------- momentum distribution and Brillouin-zone cut (units of a*) ----------
ft = quad(lambda s: 4 * np.sqrt(np.pi) * s * np.exp(-s) * np.sin(1.3 * s) / 1.3, 0, 50)[0]
assert close(ft, 8 * np.sqrt(np.pi) / (1 + 1.3 ** 2) ** 2, 1e-7)


def k_density(s):
    return 32 / np.pi * s ** 2 / (1 + s ** 2) ** 4


assert close(quad(lambda s: s ** 4 * k_density(s), 0, np.inf)[0], 5, 1e-6)
cell = a_lat ** 3 / 4
K = (6 * np.pi ** 2 / cell) ** (1 / 3)
outside = 32 / (5 * np.pi) * (K * a) ** -5
# substitution s = K a / t maps the tail to a finite interval
tail = quad(lambda t: k_density(K * a / t) * K * a / t ** 2, 0, 1, epsabs=0)[0]
assert close(tail, outside, 0.01)

# ---------- umklapp size for the Coulomb 1s state ----------
G111 = 2 * np.pi * np.sqrt(3) / a_lat
g = G111 * a
umk = -8 * ry / g ** 2
umk_num = -8 / g * quad(lambda s: np.exp(-2 * s), 0, 20, weight='sin', wvar=g)[0]
assert close(umk_num * ry, umk, 0.01)

# ---------- s-p band model: quartic and overlap coefficients (gap = m0 = 1) ----------
P = np.sqrt((1 / mass - 1) / 2)


def sp_state(kvec):
    kvec = np.array(kvec)
    H = np.diag([0.0, -1, -1, -1]) + np.eye(4) * (kvec @ kvec) / 2
    H[0, 1:] = H[1:, 0] = P * kvec
    w, v = np.linalg.eigh(H)
    return w[-1], v[:, -1]


hk = 0.01
ex, vx = sp_state([hk, 0, 0])
ey, vy = sp_state([0, hk, 0])
assert close((ex - hk**2 / (2 * mass)) / hk**4, -(1 - mass)**2 / (4 * mass**2), 0.01)
assert close((1 - abs(vx @ vy)) / hk ** 2, (1 - mass) / (2 * mass), 0.01)

# ---------- radial integration in units Ry*, a*: finite gap or central well ----------


def ground(gap, depth=0.0, radius=0.02):
    r0, r_end = 1e-7, 18.0
    s = -1 + np.sqrt(1 - 4 / gap)

    def end_value(E):
        y = [1.0, -2 * r0 ** 2 / (2 + s)]
        for lo, hi, well in ((r0, radius, depth), (radius, r_end, 0.0)):
            def rhs(t, y, well=well):
                x = np.exp(t)
                U = -2 / x - well
                return [y[1] * (1 + (E - U) / gap) / x, x ** 3 * (U - E) * y[0]]
            y = solve_ivp(rhs, (np.log(lo), np.log(hi)), y, method='DOP853',
                          rtol=1e-10, atol=1e-22).y[:, -1]
        return y[0]
    return brentq(end_value, -1.05, -0.95, xtol=1e-11)


base = ground(np.inf)
assert abs(base + 1) < 1e-6
gap_ratio = gap_eV * 1e3 / ry
band_shift = ground(gap_ratio) - base
assert close(band_shift, (-5 + 4) / gap_ratio, 0.02)   # next order is about 1 percent

well_eV = 1.0
cell_fraction = cell / (np.pi * a ** 3)
central = -well_eV * 1e3 * cell_fraction
radius_well = (3 * cell / (4 * np.pi)) ** (1 / 3)
central_num = ry * (ground(np.inf, well_eV * 1e3 / ry, radius_well / a) - base)
assert close(central_num, central, 0.06)   # first order only, finite well radius

quartic3 = -5 * (1 - mass) ** 2 * ry ** 2 / (gap_eV * 1e3)
contact3 = 4 * (1 - mass) * ry ** 2 / (gap_eV * 1e3)

# ---------- printed numbers ----------
print("GaAs DONOR, rounded inputs")
print(f"effective mass: {mass} m0")
print(f"static dielectric constant: {eps}")
print(f"band gap: {gap_eV} eV")
print(f"cubic lattice constant: {a_lat} nm")
print(f"hydrogen Rydberg: {ry_H:.1f} meV")
print(f"hydrogen Bohr radius: {a0:.6f} nm")
print(f"binding energy, formula: {ry:.3f} meV")
print(f"binding energy, radial grid: {-e_grid:.3f} meV")
print(f"effective Bohr radius, formula: {a:.2f} nm")
print(f"most probable radius, radial grid: {r_peak:.2f} nm")
print(f"mean radius, radial grid: {r_mean:.2f} nm")
print(f"binding energy if eps = 12.9: {ry_H * mass / 12.9 ** 2:.3f} meV")
print(f"effective Bohr radius if eps = 12.9: {a0 * 12.9 / mass:.2f} nm")
print("NEGLECTED TERMS, GaAs donor")
print(f"ratio Ry*/gap: {1 / gap_ratio:.5f}")
print(f"quartic band shift: {quartic3:.4f} meV")
print(f"intraband overlap shift: {contact3:+.4f} meV")
print(f"sum of these two: {quartic3 + contact3:.4f} meV")
print(f"coupled-band shift, m* << m0, integrated: {band_shift * ry:.4f} meV")
print(f"same, first-order formula -Ry*^2/gap: {-ry / gap_ratio:.4f} meV")
print(f"shortest reciprocal vector G: {G111:.2f} 1/nm")
print(f"umklapp shift per G for C_G = 1, screened: {umk:.5f} meV")
print(f"8 shortest G, C_G = 1, unscreened, first order only: {8 * eps * umk:.3f} meV")
print(f"radius of sphere with zone volume: {K:.2f} 1/nm")
print(f"1s weight outside that sphere: {outside:.2e}")
print(f"primitive cell volume: {cell:.4f} nm^3")
print(f"1s probability in one cell at the donor: {cell_fraction:.3e}")
print(f"central-cell shift, {well_eV} eV well, first order: {central:.4f} meV")
print(f"central-cell shift, same well, integrated: {central_num:.4f} meV")
print("1D CRYSTAL, energy unit hbar^2/(m0 a^2), length unit a")
print(f"lattice coefficients V1, V2: {V1}, {V2}")
print(f"gap at k = 0: {gap1:.4f}")
print(f"effective mass: {1 / inv_mass:.5f} m0")
print(f"overlap coefficient g: {metric:.4f} a^2")
print(f"umklapp share of matrix element, width 0.1 a: {umklapp_narrow:.3f}")
print(f"umklapp share of matrix element, width 1.0 a: {umklapp_wide:.1e}")
for b, (ef, ee, qt, ct, like) in runs.items():
    print(f"b = {b} a: full energy {ef:.7f}, envelope energy {ee:.7f}")
    print(f"  difference full - envelope: {ef - ee:.3e}")
    print(f"  quartic term {qt:.3e}, overlap term {ct:.3e}, sum {qt + ct:.3e}")
    print(f"  misfit relative to smaller term: {misfit[b]:.4f}")
    print(f"  squared overlap of full state with F u0: {like:.5f}")
print("finished without a failed check")
```

Output:

```
GaAs DONOR, rounded inputs
effective mass: 0.067 m0
static dielectric constant: 12.5
band gap: 1.5 eV
cubic lattice constant: 0.565 nm
hydrogen Rydberg: 13605.7 meV
hydrogen Bohr radius: 0.052918 nm
binding energy, formula: 5.834 meV
binding energy, radial grid: 5.834 meV
effective Bohr radius, formula: 9.87 nm
most probable radius, radial grid: 9.85 nm
mean radius, radial grid: 14.81 nm
binding energy if eps = 12.9: 5.478 meV
effective Bohr radius if eps = 12.9: 10.19 nm
NEGLECTED TERMS, GaAs donor
ratio Ry*/gap: 0.00389
quartic band shift: -0.0988 meV
intraband overlap shift: +0.0847 meV
sum of these two: -0.0141 meV
coupled-band shift, m* << m0, integrated: -0.0229 meV
same, first-order formula -Ry*^2/gap: -0.0227 meV
shortest reciprocal vector G: 19.26 1/nm
umklapp shift per G for C_G = 1, screened: -0.00129 meV
8 shortest G, C_G = 1, unscreened, first order only: -0.129 meV
radius of sphere with zone volume: 10.95 1/nm
1s weight outside that sphere: 1.38e-10
primitive cell volume: 0.0451 nm^3
1s probability in one cell at the donor: 1.492e-05
central-cell shift, 1.0 eV well, first order: -0.0149 meV
central-cell shift, same well, integrated: -0.0150 meV
1D CRYSTAL, energy unit hbar^2/(m0 a^2), length unit a
lattice coefficients V1, V2: 2.0, 3.0
gap at k = 0: 6.2999
effective mass: 0.07455 m0
overlap coefficient g: 0.9856 a^2
umklapp share of matrix element, width 0.1 a: 0.381
umklapp share of matrix element, width 1.0 a: 1.7e-09
b = 6 a: full energy -0.1861940, envelope energy -0.1862994
  difference full - envelope: 1.054e-04
  quartic term -3.894e-04, overlap term 4.944e-04, sum 1.050e-04
  misfit relative to smaller term: 0.0009
  squared overlap of full state with F u0: 0.99596
b = 12 a: full energy -0.0465683, envelope energy -0.0465749
  difference full - envelope: 6.567e-06
  quartic term -2.434e-05, overlap term 3.090e-05, sum 6.564e-06
  misfit relative to smaller term: 0.0001
  squared overlap of full state with F u0: 0.99899
finished without a failed check
```
